# Flexural instability of unsupported graphene under equibiaxial compression: verification in Python

```python
"""
Result under test: a flat elastic sheet under equibiaxial compression eps has
unstable harmonic flexural waves for wavelengths above
    lambda_c = 2 pi sqrt(kappa (1 - nu) / (Y eps)).
Y: 2D Young's modulus, nu: Poisson ratio, kappa: bending rigidity,
sigma: magnitude of the compressive stress (force per length),
rho: mass per area, q: wavenumber, h: out-of-plane displacement.
SI units are used inside; printed values carry their own units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

nm = 1e-9
Y, nu, eps = 340.0, 0.165, 1e-3
kappa_eV = 1.4
kappa = kappa_eV * const.e
lattice = 0.246 * nm
carbon_mass = 12.011 * const.atomic_mass
rho = 2 * carbon_mass / (np.sqrt(3) / 2 * lattice**2)

# Derived formulas
sigma = Y * eps / (1 - nu)
q_c = np.sqrt(sigma / kappa)
lambda_c = 2 * np.pi / q_c


def restoring(q):
    """rho omega^2 of a flexural wave."""
    return kappa * q**4 - sigma * q**2


# Stress from the definition of Y and nu: invert the compliance matrix
compliance = np.array([[1, -nu, 0], [-nu, 1, 0], [0, 0, 2 * (1 + nu)]]) / Y
C = np.linalg.inv(compliance)
stress = C @ np.array([-eps, -eps, 0.0])
assert np.allclose(stress, [-sigma, -sigma, 0], rtol=1e-12, atol=1e-12)


# Threshold from the exact metric and curvature of a bent surface,
# with the Green strain in Hooke's law
def surface_energy(wavelength, slope, angle=0.4):
    """Energy per reference area; wavelength is measured in the laboratory."""
    phase = 2 * np.pi * np.arange(64) / 64
    Q = 2 * np.pi / wavelength
    stretch = 1 - eps
    d1 = -slope * np.sin(phase)
    d2 = -slope * Q * np.cos(phase)
    nx, ny = np.cos(angle), np.sin(angle)
    gxx = stretch**2 * (1 + (d1 * nx)**2)
    gyy = stretch**2 * (1 + (d1 * ny)**2)
    gxy = stretch**2 * d1**2 * nx * ny
    strain = np.array([(gxx - 1) / 2, (gyy - 1) / 2, gxy])
    elastic = 0.5 * np.einsum('ip,ij,jp->p', strain, C, strain)
    curvature = d2 / (1 + d1**2)**1.5
    area = stretch**2 * np.sqrt(1 + d1**2)
    return np.mean(elastic + 0.5 * kappa * curvature**2 * area)


def energy_change(wavelength):
    slope = 3e-4
    return (surface_energy(wavelength, slope)
            - surface_energy(wavelength, 0.0)) / slope**2


lambda_surface = brentq(energy_change, 3 * nm, 8 * nm, xtol=1e-15)
assert energy_change(4 * nm) > 0 > energy_change(5 * nm)
# with the Green strain the threshold shifts by a fraction of eps;
# size and sign of the shift depend on the strain measure
assert abs(lambda_surface / lambda_c - 1) < 1e-3

# Spectrum of a periodic ring by finite differences
ring, points = 40 * nm, 800
step = ring / points
eye = np.eye(points)
D = (np.roll(eye, 1, axis=1) + np.roll(eye, -1, axis=1) - 2 * eye) / step**2
spectrum = np.linalg.eigvalsh(kappa * D @ D + sigma * D)
depth = sigma**2 / (4 * kappa)
unstable_count = int(np.sum(spectrum < -1e-3 * depth))
assert unstable_count == 2 * int(ring / lambda_c)
formula_modes = np.sort(restoring(2 * np.pi * np.arange(-20, 21) / ring))
# grid error of the fourth derivative is below one percent of the depth
assert np.max(np.abs(spectrum[:21] - formula_modes[:21])) < 0.01 * depth
assert abs(-spectrum[0] / depth - 1) < 5e-3
growth_max = sigma / (2 * np.sqrt(rho * kappa))
assert abs(np.sqrt(-spectrum[0] / rho) / growth_max - 1) < 3e-3
q_fast = q_c / np.sqrt(2)
search = minimize_scalar(lambda s: restoring(s * q_c) / depth,
                         bounds=(0.1, 1.0), method='bounded')
assert abs(search.x * q_c / q_fast - 1) < 1e-4


# Membrane energy with the in-plane displacement relaxed numerically
def membrane_energy(h, side, strain):
    """Energies per area: uniform strain, nonuniform strain, bending."""
    n = len(h)
    k = 2 * np.pi * np.fft.fftfreq(n, side / n)
    KX, KY = np.meshgrid(k, k, indexing='ij')
    hk = np.fft.fft2(h)
    hx = np.fft.ifft2(1j * KX * hk).real
    hy = np.fft.ifft2(1j * KY * hk).real
    source = [np.fft.fft2(f) / n**2 for f in (hx**2 / 2, hy**2 / 2, hx * hy)]
    source = np.array(source)
    bending = 0.5 * kappa * np.sum((KX**2 + KY**2)**2 * np.abs(hk / n**2)**2)
    uniform = nonuniform = 0.0
    for i in range(n):
        for j in range(n):
            e = source[:, i, j]
            if i == 0 and j == 0:
                e = e.real + np.array([strain, strain, 0.0])
                uniform = 0.5 * e @ C @ e
            else:
                a, b = KX[i, j], KY[i, j]
                B = 1j * np.array([[a, 0], [0, b], [b, a]])
                BC = B.conj().T @ C
                e = e + B @ np.linalg.solve(BC @ B, -BC @ e)
                nonuniform += 0.5 * (e.conj() @ C @ e).real
    return uniform, nonuniform, bending


# Amplitude at the static energy minimum of a single straight ripple
# with the fastest-growing wavelength; undamped motion overshoots it
stored = (sigma - kappa * q_fast**2) * (1 - nu**2) / Y
amplitude = 2 * np.sqrt(stored) / q_fast
side = 2 * np.pi / q_fast
x = np.arange(16) * side / 16
X, Z = np.meshgrid(x, x, indexing='ij')
ripple = minimize_scalar(
    lambda A: sum(membrane_energy(A * nm * np.cos(q_fast * X), side, -eps)),
    bounds=(0.0, 0.2), method='bounded', options={'xatol': 1e-7})
assert abs(ripple.x * nm / amplitude - 1) < 1e-3

# Stiffening of one wave by another: relaxed energy against the formula
unit = 2 * np.pi / side
qa, qb = unit * np.array([2, 1]), unit * np.array([1, -1])
amp_a, amp_b = 0.02 * nm, 0.03 * nm
wave_a = amp_a * np.cos(qa[0] * X + qa[1] * Z)
wave_b = amp_b * np.cos(qb[0] * X + qb[1] * Z + 0.7)
cross = (membrane_energy(wave_a + wave_b, side, 0)[1]
         - membrane_energy(wave_a, side, 0)[1]
         - membrane_energy(wave_b, side, 0)[1])
geometry = 0.0
for k_vec in (qa + qb, qa - qb):
    cross_product = qa[0] * k_vec[1] - qa[1] * k_vec[0]
    geometry += cross_product**4 / np.dot(k_vec, k_vec)**2
assert abs(cross / (Y * amp_a**2 * amp_b**2 * geometry / 16) - 1) < 1e-8


# Thermal average of that stiffening: integral over all ripple wavevectors
def angular(r):
    def integrand(t):
        return np.sin(t)**4 / ((1 - r)**2 + 4 * r * np.sin(t / 2)**2)**2
    return 2 * quad(integrand, 0, np.pi, limit=300, epsabs=1e-9)[0]


loop = (quad(lambda r: r * angular(r), 0, 1, epsabs=1e-6)[0]
        + quad(lambda r: r * angular(r), 1, np.inf, epsabs=1e-6)[0])
loop /= 4 * np.pi**2
assert abs(loop / (3 / (16 * np.pi)) - 1) < 1e-4

omega_bend = np.sqrt(kappa / rho) * q_c**2


def stiffening(T):
    return 3 * const.k * T * Y / (16 * np.pi * kappa**2 * q_c**2)


def contraction(T):
    ratio = const.hbar * omega_bend / (const.k * T)
    return (-const.k * T * np.log(-np.expm1(-ratio))
            / (16 * np.pi * kappa))


def contraction_quadrature(T):
    """One quarter of the thermal mean square slope, waves above q_c."""
    def integrand(s):
        q = s * q_c
        w = np.sqrt(kappa / rho) * q**2
        occupation = 1 / np.expm1(const.hbar * w / (const.k * T))
        mean_square = const.hbar * occupation / (rho * w)
        return q_c * q**3 * mean_square / (8 * np.pi)
    top = np.sqrt(50 * const.k * T / (const.hbar * omega_bend))
    return quad(integrand, 1, top, limit=200, epsabs=1e-12)[0]


for T in (30.0, 300.0):
    assert abs(contraction_quadrature(T) / contraction(T) - 1) < 1e-5

q4, q5 = 2 * np.pi / (4 * nm), 2 * np.pi / (5 * nm)
assert restoring(q4) > 0 > restoring(q5)
freq4 = np.sqrt(restoring(q4) / rho) / (2 * np.pi)
growth5 = np.sqrt(-restoring(q5) / rho)
lambda_slip = 2 * np.pi * np.sqrt(kappa / (Y * eps))

print(f"2D Young's modulus Y = {Y:.0f} N/m")
print(f"Poisson ratio = {nu:.3f}")
print(f"bending rigidity = {kappa_eV:.1f} eV = {kappa:.4e} J")
print(f"compressive strain = {100 * eps:.1f} percent")
print(f"lattice constant (rough) = {lattice / nm:.3f} nm")
print(f"mass per area = {rho:.3e} kg/m^2")
print(f"compressive stress = {sigma:.4f} N/m")
print(f"critical wavenumber = {q_c * nm:.4f} 1/nm")
print(f"critical wavelength = {lambda_c / nm:.3f} nm")
print(f"same, exact surface geometry, Green strain = {lambda_surface / nm:.3f} nm")
shift = 100 * (lambda_surface / lambda_c - 1)
print(f"shift with Green strain in Hooke's law = {shift:.3f} percent")
print(f"wavelength if 1/(1-nu) is forgotten = {lambda_slip / nm:.3f} nm")
print(f"4 nm wave: rho omega^2 = {restoring(q4):.3e} N/m^3")
print(f"4 nm wave: frequency = {freq4 / 1e12:.4f} THz")
print(f"5 nm wave: rho omega^2 = {restoring(q5):.3e} N/m^3")
print(f"5 nm wave: growth rate = {growth5 / 1e12:.4f} 1/ps")
print(f"fastest-growing wavelength = {side / nm:.3f} nm")
print(f"greatest growth rate = {growth_max / 1e12:.4f} 1/ps")
print(f"e-folding time of fastest wave = {1e12 / growth_max:.3f} ps")
print(f"stabilising substrate stiffness = {depth:.3e} N/m^3")
print(f"test ring length = {ring / nm:.0f} nm")
print(f"unstable modes on test ring = {unstable_count}")
print(f"ripple amplitude, fastest wave = {amplitude / nm:.4f} nm")
print(f"same, numerical minimum = {ripple.x:.4f} nm")
print(f"strain taken up by this ripple = {100 * stored:.4f} percent")
quantum_T = const.hbar * omega_bend / const.k
print(f"unstressed bending quantum at q_c / k_B = {quantum_T:.2f} K")
for T in (30.0, 300.0):
    print(f"{T:.0f} K: strain in thermal ripples (unstressed, q above q_c) = "
          f"{100 * contraction(T):.4f} percent")
    print(f"{T:.0f} K: relative bending stiffening at q_c (classical, unstressed) = "
          f"{stiffening(T):.3f}")
discrete = 100 * (q_c * lattice)**2 / 12
print(f"lattice discreteness estimate (chain, change in q squared) = {discrete:.2f} percent")
print("every check passed")
```

Printed output:

```
2D Young's modulus Y = 340 N/m
Poisson ratio = 0.165
bending rigidity = 1.4 eV = 2.2430e-19 J
compressive strain = 0.1 percent
lattice constant (rough) = 0.246 nm
mass per area = 7.611e-07 kg/m^2
compressive stress = 0.4072 N/m
critical wavenumber = 1.3473 1/nm
critical wavelength = 4.663 nm
same, exact surface geometry, Green strain = 4.665 nm
shift with Green strain in Hooke's law = 0.026 percent
wavelength if 1/(1-nu) is forgotten = 5.103 nm
4 nm wave: rho omega^2 = 3.609e+17 N/m^3
4 nm wave: frequency = 0.1096 THz
5 nm wave: rho omega^2 = -8.366e+16 N/m^3
5 nm wave: growth rate = 0.3315 1/ps
fastest-growing wavelength = 6.595 nm
greatest growth rate = 0.4927 1/ps
e-folding time of fastest wave = 2.029 ps
stabilising substrate stiffness = 1.848e+17 N/m^3
test ring length = 40 nm
unstable modes on test ring = 16
ripple amplitude, fastest wave = 0.0507 nm
same, numerical minimum = 0.0507 nm
strain taken up by this ripple = 0.0583 percent
unstressed bending quantum at q_c / k_B = 7.53 K
30 K: strain in thermal ripples (unstressed, q above q_c) = 0.0055 percent
30 K: relative bending stiffening at q_c (classical, unstressed) = 0.092
300 K: strain in thermal ripples (unstressed, q above q_c) = 0.1358 percent
300 K: relative bending stiffening at q_c (classical, unstressed) = 0.920
lattice discreteness estimate (chain, change in q squared) = 0.92 percent
every check passed
```
